Surface-plasmon shift from an ultrathin coating and its thickness–permittivity degeneracy

**1. What symmetry and dimensions fix**

A metal of relative permittivity ε_m fills z < 0. A uniform, nonmagnetic film of permittivity ε_f occupies 0 < z < d, and a lossless ambient of permittivity ε_a lies above it. Without the film, the interface carries a surface plasmon of in-plane wavevector k. The shift δk at fixed frequency ω is wanted to first order in d.

The shift is an inverse length and is linear in d. The one other length is 1/k0, with k0 = ω/c, so

δk = k0² d G(ε_f, ε_m, ε_a),

where G is dimensionless. Its dependence on ε_f follows from the boundary conditions. The tangential electric field and the normal displacement are continuous, so to lowest order the film is driven by the values they have in the bare mode. The tangential displacement in the film is then proportional to ε_f, and the normal electric field to 1/ε_f. Hence G is a sum of a term in ε_f, a constant and a term in 1/ε_f, which makes ε_f G a quadratic in ε_f.

Both zeros of this quadratic are known. If ε_f = ε_a there is no film. If ε_f = ε_m the coating merely moves the metal surface by d, which leaves k unchanged. Therefore

G = C F,  F = (ε_f − ε_m)(ε_f − ε_a)/ε_f,

where C depends on ε_m and ε_a alone. The film thus enters through the single product d F(ε_f). That is the degeneracy; the field equations supply C and the limits of the statement.

**2. Field equations and the bare mode**

Fields vary as exp(ikx − iωt), so an absorbing metal has Im ε_m > 0. The mode is transverse magnetic, with magnetic field H(z) along y. In a uniform medium Ampère's law gives

E_x = H′/(iωε0ε),  E_z = −kH/(ωε0ε),

where the prime means d/dz. Inserting these in Faraday's law, ∂E_x/∂z − ikE_z = iωμ0H, and multiplying by iωε0ε gives

H″ = (k² − εk0²)H.

H and E_x are continuous, hence so are H and U = H′/ε. In the film

H′ = ε_f U,  U′ = (k²/ε_f − k0²)H.

The bound mode decays on both sides: H ∝ exp(κ_m z) in the metal and H ∝ exp(−κ_a z) in the ambient, with

κ_j = √(k² − ε_j k0²),  Re κ_j > 0.

With no film, continuity of U/H at z = 0 requires

D(k) ≡ κ_m/ε_m + κ_a/ε_a = 0.

Moving one term across and squaring gives ε_a²(k² − ε_m k0²) = ε_m²(k² − ε_a k0²), or

k²(ε_a² − ε_m²) = k0² ε_m ε_a(ε_a − ε_m).

Dividing by ε_a² − ε_m² yields

k² = k0² ε_m ε_a/(ε_m + ε_a).

Define s² = −(ε_m + ε_a) with Re s > 0. A bound mode in the weak-loss regime treated here needs Re ε_m < −ε_a. Then

k² = −k0² ε_m ε_a/s²,
κ_a² = k² − ε_a k0² = k0² ε_a(−ε_m − s²)/s² = k0² ε_a²/s².

The same step for the metal gives κ_m² = k0² ε_m²/s². The roots with positive real part are

κ_a = k0 ε_a/s,  κ_m = −k0 ε_m/s.

The minus sign is needed because Re ε_m is negative, and with it D = 0 is satisfied.

**3. One small step through the film**

Let Y = U/H. Differentiating the quotient and using the film equations,

Y′ = U′/H − U H′/H² = k²/ε_f − k0² − ε_f Y².

The end values are Y(0) = κ_m/ε_m and Y(d) = −κ_a/ε_a. Since Y(d) = Y(0) + d Y′(0) + O(d²),

−κ_a/ε_a = κ_m/ε_m + d[k²/ε_f − k0² − ε_f Y(0)²] + O(d²),

which is

D(k) = −d[k²/ε_f − k0² − ε_f Y(0)²] + O(d²).

The bracket already carries a factor d, so bare-mode values may be used in it. There Y(0)² = κ_a²/ε_a² = k0²/s², and

k²/ε_f − k0² − ε_f k0²/s²
= (k0²/s²)[−ε_m ε_a/ε_f − s² − ε_f]
= (k0²/s²)[−ε_m ε_a/ε_f + ε_m + ε_a − ε_f]
= −(k0²/s²) F.

The last line follows on multiplying out F = ε_f − ε_m − ε_a + ε_m ε_a/ε_f. The two minus signs cancel. On the left, D vanishes at the bare wavevector, so D ≈ D′(k) δk, now with the prime meaning d/dk:

D′(k) δk = d k0² F/s².

Because dκ_j/dk = k/κ_j, the slope is

D′(k) = k/(ε_m κ_m) + k/(ε_a κ_a)
= (k s/k0)(1/ε_a² − 1/ε_m²)
= k s(ε_m² − ε_a²)/(k0 ε_m² ε_a²).

Division gives

δk = d k0³ ε_m² ε_a² F/[k s³(ε_m² − ε_a²)].

Now insert k = k0(−ε_m ε_a)^(1/2)/s. One power of s cancels, and the remaining product is s²(ε_m² − ε_a²) = (ε_m + ε_a)²(ε_a − ε_m). The result is

δk = k0² d C F,

C = (−ε_m ε_a)^(3/2)/[(ε_a − ε_m)(ε_m + ε_a)²],

with the principal root. For a lossless metal C > 0, so a film with ε_f > ε_a raises k, and one with 0 < ε_f < ε_a lowers it.

The remainder was tested against the full layered boundary-value solution for four combinations of media. Halving d from 0.2 to 0.1 nm reduced the difference from the formula by a factor within 0.2 of 4, as a second-order remainder requires.

**4. The degeneracy**

Take a lossless metal, a lossless film, one frequency and one ambient. The shift is then one real number, and to first order it determines

d F(ε_f) = δk/(k0² C).

Every film on the curve d = const/F(ε_f) gives the same first-order shift. For ε_f > 0,

dF/dε_f = 1 − ε_m ε_a/ε_f² = 1 + |ε_m|ε_a/ε_f² > 0,

so a known thickness leaves one positive permittivity, and a known permittivity (other than ε_a) leaves one thickness. Along the curve,

d(ln d)/d(ln ε_f) = −(ε_f² − ε_m ε_a)/[(ε_f − ε_m)(ε_f − ε_a)].

This converts an error in the assumed permittivity into an error in the reported thickness.

The product hides two film properties. Writing F = (ε_f − ε_a) − ε_m(ε_f − ε_a)/ε_f gives

d F = P∥ − ε_m P⊥,
P∥ = d(ε_f − ε_a),  P⊥ = d(ε_f − ε_a)/ε_f.

P∥ is the excess response to the tangential field, and P⊥ the response to the normal field. For a uniaxial film with its axis along z, the field equations become H′ = ε∥U and U′ = (k²/ε⊥ − k0²)H. The steps of section 3 then give

P∥ = d(ε∥ − ε_a),  P⊥ = d(1 − ε_a/ε⊥).

One reading therefore cannot establish isotropy either. For stacked ultrathin layers the small changes of Y add, so their moments add.

Two limits show how strong the degeneracy can be.

Strongly reflecting metal, |ε_m| ≫ ε_a and ε_f. Here C ≈ (ε_a/|ε_m|)^(3/2) and F ≈ |ε_m|(1 − ε_a/ε_f), so

δk ≈ k0² d ε_a^(3/2) |ε_m|^(−1/2)(1 − ε_a/ε_f).

The normal-field moment P⊥ dominates. Measurements at several frequencies in this regime all return the same P⊥, provided ε_f does not vary with frequency.

Weak contrast, ε_f = ε_a + η with |η| ≪ ε_a. Now F ≈ η(ε_a − ε_m)/ε_a, and

δk ≈ k0² dη (−ε_m ε_a)^(3/2)/[ε_a(ε_m + ε_a)²].

The film enters as dη whatever the value of ε_m, so a second frequency does not separate d from η at this order.

**5. What lifts the degeneracy**

Second order in d. Two films matched in d F differ at order d². In a lossless metal with ε_m = −18, the difference in k between matched films of permittivity 1.93 and 1.60 fell by a factor within 0.3 of 4 when both thicknesses were halved. Films matched instead in optical path d√ε_f differed at first order: their difference fell by a factor within 0.1 of 2. In both tests the first film went from 0.2 to 0.1 nm.

A second frequency. Let M_j = Re[δk_j/(k0_j² C_j)] at frequency j. If the film is lossless and ε_f is the same at both frequencies,

M_j = P∥ − Re(ε_m,j) P⊥,

and subtraction gives

P⊥ = (M_1 − M_2)/[Re ε_m,2 − Re ε_m,1],
P∥ = M_1 + Re(ε_m,1) P⊥,
ε_f = P∥/P⊥,  d = P∥/(ε_f − ε_a).

Errors are amplified mainly in P∥, which is a small difference of large terms: for the film of section 7, M_1 = 19.2 nm and |Re ε_m,1| P⊥ = 17.3 nm leave only 1.9 nm.

Metal loss. If the complex δk is measured and the film is lossless, Im[δk/(k0² C)] = −Im(ε_m) P⊥, and the real part then supplies P∥. This works in principle but rests on a small number. For the silver film below, P⊥ = 2 × 0.93/1.93 = 0.96 nm, so the imaginary part is 0.5 × 0.96 = 0.48 nm in magnitude, beside a real part of 19.2 nm. A phase error of 0.01 rad in δk/C changes the imaginary part by 0.19 nm, or 40 % of its value. At 2 nm the terms beyond first order also bias the recovered permittivity and thickness noticeably, so even ideal data should be fitted with the full layered solution. An absorbing film adds a third unknown, and one complex shift no longer suffices even in principle.

**6. Range of validity**

A thin film is necessary, but the ambient decay constant sets a further condition. Shifting k changes κ_a² by about 2kδk. With r = 2kδk/κ_a²,

√(κ_a² + 2kδk) = κ_a(1 + r/2 − r²/8 + …).

The derivation kept r/2. The next term is smaller by r/4, so the linear formula requires |r| ≪ 1, and for small positive r this curvature raises the true shift by a fraction of about r/4. In the strongly reflecting limit, κ_a² ≈ k0² ε_a²/|ε_m| and k ≈ k0√ε_a, which give

r ≈ 2 k0 d |ε_m|^(1/2)(1 − ε_a/ε_f).

Since 1/(k0|ε_m|^(1/2)) is the field penetration depth in the metal in this limit, a film whose permittivity is not close to ε_a must be thin compared with that depth, and not merely with the wavelength.

The expansion also fails near ε_f = 0, where the first-order estimate of the normal field in the film diverges, and near ε_m + ε_a = 0, where C diverges.

**7. Worked example: LiF on silver in air**

The inputs are rough typical values: ε_m = −18 + 0.5i at 633 nm, ε_f = 1.93 for dense LiF, ε_a = 1 and d = 2 nm. With the loss omitted, the factors can be checked by hand:

C ≈ 18^(3/2)/(19 × 17²) = 76.4/5491 = 0.0139,
F ≈ 19.93 × 0.93/1.93 = 9.60.

With loss, C = 0.013886 + 0.000604i and F = 9.6036 − 0.2409i, so Re(CF) = 0.1335. Since k0 = 9.926 µm⁻¹, k0d = 0.01985 and

Re δk/k0 = 0.01985 × 0.1335 = 0.00265,
Re δk = 0.0263 µm⁻¹.

This is 0.26 % of the bare wavevector, 10.21 µm⁻¹. The full layered solution gives 0.0270 µm⁻¹, which is 2.65 % above the first-order value. Here |r| = 0.093, and r/4 accounts for about 2.3 % of the first-order shift; the rest is the net effect of the other higher-order terms.

For coupling through a prism of index n_p = 1.515, phase matching reads n_p k0 sin θ = Re k. Differentiating at fixed frequency,

δθ = Re δk/(n_p k0 cos θ) = 0.00265/(1.515 × cos 42.78°) = 0.00238 rad,

or 0.137°. The computed reflectance dip for a 50 nm silver film moves by 0.143°, about 5 % more. Terms beyond first order in d supply 2.65 %, and the effect of the prism on the leaky mode adds 1.55 % to the layered-solution shift. The small remainder was not resolved further.

Now suppose that the coating is porous, with a chosen permittivity of 1.60. Then F ≈ 19.6 × 0.60/1.60 = 7.35, and the same first-order shift requires

d = 2 × 9.60/7.35 = 2.61 nm.

The thickness is 31 % larger, yet the two full shifts differ by 0.22 %. The solid content differs much less than the thickness. In the Lorentz–Lorenz model, (ε − 1)/(ε + 2) is proportional to the density of polarizable material, so the solid fraction of the porous film is

(0.60/3.60)/(0.93/3.93) = 0.70.

Its solid-equivalent thickness is 1.84 nm, 8 % below the dense film. For this pair, the reading constrains the amount of LiF better than it constrains the thickness.

At 450 nm, with a rough silver value of −7 + 0.2i and ε_f held fixed, the porous film's shift is 2.6 % smaller than that of the dense one. The lossless first-order estimate is

(2.613 × 3.225)/(2 × 4.303) − 1 = −2.1 %,

where 3.225 and 4.303 are the values of F at ε_m = −7. The split is small and easily masked: raising the LiF permittivity by 0.02 at 450 nm changes the dense-film shift there by 1.4 %.

Applied to the full shifts of the dense film at both colours, the first-order inversion of section 5 returns ε_f = 2.04 and d = 1.93 nm in place of 1.93 and 2.00 nm. That bias comes from second and higher orders. With ideal first-order data, a 1 % increase of the 450 nm shift alone gives ε_f = 2.09 and d = 1.83 nm. A two-colour fit should therefore use the full layered solution, and it needs the shifts, the film dispersion and the silver permittivity at both colours known to well under 1 %.

**8. The model beside a real coating**

Silver permittivity depends on how the film was made, and a 2 nm LiF coating may be porous or incomplete, so the inputs represent a regime and not a particular sample. Among the effects sized here, adsorbed water is the largest. A 0.3 nm layer of permittivity 1.77 on the coating, with the bare reference kept dry, raises the shift by 14 %. Making Re ε_m more negative by 1 lowers it by 3.5 %. Sensitivity to the position of the screening charge was sized by moving the boundary seen by the normal field outward by 0.08 nm, a length typical of electronic screening, which lowers the shift by about 3 %. This is not a prediction for real silver: the charge may lie inside the surface instead, and in a hydrodynamic metal with a hard wall most of the effect cancels against the bare reference. These percentages are relative to the full layered shift of the dense film. Roughness, islands and tarnish are left out, and they can matter at this thickness.

**9. Implementation**

1. Determine ε_m from the bare surface at the same wavelength and in the same ambient, then compute C with the principal roots.
2. Convert the angular shift to Re δk, and check that |r| is small. A small r/4 does not by itself guarantee accuracy: it is one of several second-order terms, and the others can be comparable with it when ε_f is large and exceed it when ε_f is close to ε_a. To find the actual error, compare the formula with the layered solution for the assumed film, and use the layered solution if the difference matters. For prism-coupled data, that solution should include the prism and the finite metal thickness.
3. For weak loss, report d F = Re δk/(k0² Re C) as the measured quantity. With appreciable loss, fit Re δk = k0² d Re(CF) directly.
4. Quote a thickness together with the permittivity assumed for it. For dense LiF in the example, the logarithmic slope of section 4 is −(3.72 + 18)/(19.93 × 0.93) = −1.17, so assuming a permittivity 1 % too high makes the reported thickness about 1.2 % too low.

The numerical output below lists the values to more digits than the rough inputs justify as predictions for a real sample.

Calculated quantities

```
wavelengths: 633 and 450 nm; k0 at first: 9.9260 1/um
silver permittivity (rough): -18.0+0.5j and -7.0+0.2j; air: 1.0
dense LiF permittivity (rough): 1.93; thickness: 2.00 nm
bare mode index k/k0: 1.02897 + 0.000840 i
bare wavevector, real part: 10.2136 1/um
C: 0.013886 +0.000604 i
F: 9.6036 -0.2409 i
first-order index shift: 0.002650 +0.0000487 i
exact index shift: 0.002720 +0.0000495 i
first-order wavevector shift, real: 0.02631 1/um
exact wavevector shift, real: 0.02700 1/um
exact over first-order shift, minus 1: 2.65 %
validity ratio 2 k |dk|/|kappa_a|^2: 0.0928
share of normal-field moment in F, lossless: 90.3 %
prism index: 1.515; silver thickness: 50 nm
mode-matching angle, bare: 42.780 deg
reflectance-dip angle, bare: 42.832 deg
first-order angular shift: 0.1366 deg
reflectance-dip angular shift: 0.1433 deg
porous LiF permittivity (chosen): 1.60
porous thickness with same first-order real shift: 2.6132 nm
solid fraction of porous film (Lorentz-Lorenz): 0.7043
solid-equivalent thickness of porous film: 1.8405 nm
porous film exact index shift, real: 0.002714
porous/dense exact shift minus 1, 633 nm: -0.222 %
porous/dense exact shift minus 1, 450 nm: -2.639 %
porous minus dense first-order imaginary index: -1.12e-06
two-colour first-order inversion of exact shifts: eps 2.037, d 1.933 nm
ideal first-order data, 450 nm shift +1 %: eps 2.093, d 1.830 nm
prism loading changes coating shift by: 1.55 %
silver screening length (hydrodynamic estimate): 0.0788 nm
screening changes coating shift by about: -3.21 %
water layer 0.3 nm, eps 1.77, changes shift by: 13.82 %
silver permittivity lower by 1 changes shift by: -3.45 %
LiF permittivity +0.02 at 450 nm changes that shift by: 1.40 %
```
